# Random-phase crosstalk floor of an arrayed waveguide grating

## Problem

An arrayed waveguide grating has $N$ = 80 silicon nitride arms and is centred at the vacuum wavelength $\lambda_0$ = 850 nm. Consider one input port and one output port. The array is a model system with the assumed parameters below, and all numerical results belong to this model.

| Assumed parameter | Symbol | Value |
|---|---|---|
| Effective index at $\lambda_0$ | $n_e$ | 1.7 |
| Group index | $n_g$ | 2.0 |
| Grating order | $m$ | 40 |
| Channels per spectral period | $M$ | 12 |
| Taper parameter | $b$ | 2 |
| Rms optical path error of one arm | $\sigma$ | 20 nm |

Premises:

- The light is monochromatic, in one mode and one polarisation. Fields vary as $e^{i(\beta z-\omega t)}$.
- Arm $k=0,\dots,N-1$ has nominal length $L_0+k\,\Delta L$. The propagation constant is linear in the frequency $\nu$: $\beta=(2\pi/c)\,[n_e\nu_0+n_g(\nu-\nu_0)]$, with $\nu_0=c/\lambda_0$.
- For this pair of ports the two star couplers add the same phase to every path.
- The weight $a_k>0$ is the product of the input and output coupling amplitudes of arm $k$. It is a field amplitude and is not random. Up to a common factor,

$$a_k=e^{-b u_k^2},\qquad u_k=\frac{2k-(N-1)}{N-1}.$$

- The phase errors $\phi_k$ are independent Gaussian variables of zero mean and common variance $s^2$, with $s=2\pi\sigma/\lambda_0$.
- Weights and phase errors are taken as independent of frequency.

Angle brackets denote the average over an ensemble of devices. A power ratio $r$ in decibels is $10\log_{10}r$.

**(a)** Find the length increment, the free spectral range and the channel spacing.

**(b)** Derive the mean transmission, and the ratio $X$ of the diffuse background to the coherent peak.

**(c)** Evaluate $X$, the loss of the coherent peak and the diffuse share of the power.

**(d)** Find the mean crosstalk from the adjacent channel and from the channel half a period away.

**(e)** Find the largest $\sigma$ that gives a floor no higher than −40 dB. Can a change of weights reach this target at the original $\sigma$?

## Solution

### (a) Spectral scale

The nominal phase step between neighbouring arms is $\beta\,\Delta L$. At the centre frequency it equals $2\pi m$, so

$\Delta L=m\lambda_0/n_e$ = 40 × 850 nm / 1.7 = 20 µm.

Measure the phase step from this value:

$$\theta=\beta\,\Delta L-2\pi m=2\pi\,\frac{\nu-\nu_0}{\Delta\nu_F},\qquad \Delta\nu_F=\frac{c}{n_g\,\Delta L}.$$

Dropping the phase common to all arms, the output field and the transmission are

$$E(\theta)=\sum_{k=0}^{N-1}a_k\,e^{ik\theta}e^{i\phi_k},\qquad T(\theta)=|E(\theta)|^2. \tag{1}$$

$T$ has period $2\pi$ in $\theta$, so $\Delta\nu_F$ is the free spectral range:

$\Delta\nu_F$ = 7.49 THz, and the channel spacing is $\Delta\nu_F/M$ = 625 GHz.

The channel centres lie at $\theta_j=2\pi j/M$. The port is meant to pass $j=0$.

### (b) Mean transmission

Define the error-free field and two sums:

$$A(\theta)=\sum_k a_k e^{ik\theta},\qquad S_1=\sum_k a_k,\qquad S_2=\sum_k a_k^2.$$

Because the weights are positive, $|A(\theta)|\le S_1$, with equality at $\theta=0$.

**One arm.** Completing the square in the Gaussian integral gives

$$\langle e^{i\phi}\rangle=\frac{1}{\sqrt{2\pi}\,s}\int_{-\infty}^{\infty}e^{i\phi}\,e^{-\phi^2/2s^2}\,d\phi=e^{-s^2/2}.$$

The mean field is therefore $\langle E\rangle=e^{-s^2/2}A(\theta)$. The coherent part of the transmission is defined as $|\langle E\rangle|^2$.

**Two arms.** For $k\ne l$ independence lets the average factorise into $e^{-s^2/2}\cdot e^{-s^2/2}$. For $k=l$ the phase cancels. Both cases are contained in

$$\langle e^{i(\phi_k-\phi_l)}\rangle=e^{-s^2}+\left(1-e^{-s^2}\right)\delta_{kl}. \tag{2}$$

**All arms.** From (1),

$$\langle T\rangle=\sum_{k,l}a_ka_l\,e^{i(k-l)\theta}\,\langle e^{i(\phi_k-\phi_l)}\rangle.$$

The first term of (2) rebuilds $|A|^2$, and the second selects the diagonal:

$$\langle T(\theta)\rangle=e^{-s^2}|A(\theta)|^2+\left(1-e^{-s^2}\right)S_2. \tag{3}$$

The coherent part keeps the error-free line shape, scaled by $e^{-s^2}$. The remainder is the diffuse background, which does not depend on $\theta$. The coherent peak and the background are

$$P_c=e^{-s^2}S_1^2,\qquad P_d=\left(1-e^{-s^2}\right)S_2.$$

Their ratio is

$$\boxed{X=\frac{P_d}{P_c}=\frac{e^{s^2}-1}{N_{\rm eff}},\qquad N_{\rm eff}=\frac{S_1^2}{S_2}=\frac{\left(\sum_k a_k\right)^2}{\sum_k a_k^2}} \tag{4}$$

No expansion in $s$ was made. Equation (4) holds for any $s$ and any fixed positive weights, given independent Gaussian errors of equal variance. A common factor in the weights cancels.

The total mean peak includes the background: $\langle T(0)\rangle=P_c(1+X)$. Referred to this total, the background is $X/(1+X)$.

### (c) Size of the floor

The rms phase error is

$s$ = 2π × 20 nm / 850 nm = 0.148 rad,

so $s^2$ = 0.02186 rad² and $e^{s^2}-1$ = 0.02210.

The edge arms have weight $e^{-b}$ = 0.135. Summing over all arms gives $S_1$ = 47.39 and $S_2$ = 34.86, hence $N_{\rm eff}$ = 64.41. From (4),

$X$ = 0.02210 / 64.41 = 3.43 × 10⁻⁴, or **-34.6 dB**.

The coherent peak falls by the factor $e^{-s^2}$ = 0.9784, a loss of 0.0949 dB.

**Power balance.** Integrating (1) over one period removes all terms with $k\ne l$:

$$\frac{1}{2\pi}\int_{-\pi}^{\pi}T(\theta)\,d\theta=S_2.$$

This holds for every set of phase errors, so the errors redistribute the transmission over the period and leave its integral unchanged. By (3), the diffuse share of the integral is $1-e^{-s^2}$ = 2.16 %.

The same integral for the error-free array gives the equivalent width of the passband, its area over one period divided by its height:

$$\Delta\nu_{\rm eq}=\frac{\Delta\nu_F}{2\pi S_1^2}\int_{-\pi}^{\pi}|A|^2\,d\theta=\frac{\Delta\nu_F}{N_{\rm eff}}.$$

Here $\Delta\nu_{\rm eq}$ = 116 GHz. Thus (4) is the ratio of diffuse to coherent area, $e^{s^2}-1$, times the fraction $\Delta\nu_{\rm eq}/\Delta\nu_F$ of the period that the passband occupies.

### (d) Crosstalk at the channel centres

Define the mean crosstalk from channel $j$ as $\chi_j=\langle T(\theta_j)\rangle/P_c$. From (3) and (4),

$$\chi_j=C_j+X,\qquad C_j=\frac{|A(\theta_j)|^2}{S_1^2}. \tag{5}$$

Since $C_j\ge0$, no channel has a mean crosstalk below $X$. In this sense $X$ is a floor.

The weights are symmetric, $a_k=a_{N-1-k}$, so

$$|A(\theta)|=\left|\sum_k a_k\cos\left[\left(k-\frac{N-1}{2}\right)\theta\right]\right|.$$

**Adjacent channel.** At $\theta_1$ = 0.524 rad the sum gives $|A|$ = 0.465. Then $C_1$ = 9.62 × 10⁻⁵, or -40.2 dB, which is below the floor. Adding the power ratios,

$\chi_1$ = 4.39 × 10⁻⁴, or **-33.6 dB**.

The phase errors supply 78 % of this crosstalk.

**Half a period away.** For $j=M/2$, $\theta=\pi$. Because $N$ is even, arms $k$ and $N-1-k$ contribute to $A(\pi)$ with equal weights and opposite signs. Hence $A(\pi)=0$ and $\chi_{M/2}=X$, or **-34.6 dB**.

### (e) Tolerance

The target is $X_t$ = 1.00 × 10⁻⁴. Since $X$ increases with $s$, inverting (4) gives the limit

$$s_{\max}=\sqrt{\ln\left(1+N_{\rm eff}X_t\right)},\qquad \sigma_{\max}=\frac{\lambda_0}{2\pi}\,s_{\max}.$$

With $N_{\rm eff}X_t$ = 0.00644, this is $s_{\max}$ = 0.0801 rad and

$\sigma_{\max}$ = 850 nm × 0.0801 / 2π = **10.8 nm**.

**Changing the weights.** At the original $\sigma$ the target requires

$N_{\rm eff}\ge(e^{s^2}-1)/X_t$ = 221.

The Cauchy–Schwarz inequality gives $S_1^2\le NS_2$, that is $N_{\rm eff}\le N$, with equality for equal weights. The required value exceeds $N$ = 80, so no choice of positive weights reaches the target.

Equal weights give the lowest floor, $(e^{s^2}-1)/N$, which is -35.6 dB, a gain of 0.94 dB. For these weights $A$ is a geometric series, and

$$C_1=\left[\frac{\sin(N\theta_1/2)}{N\sin(\theta_1/2)}\right]^2.$$

This is -27.6 dB, and (5) gives a mean adjacent-channel crosstalk of -26.9 dB, higher than with the taper. With 80 arms and the given taper, the target floor requires reducing the rms path error from 20 nm to 10.8 nm or less.